# Double occupancy from the self-energy and Green's function in Hubbard models

**Definitions and conventions**

Hartree atomic units are used, with \(k_B=1\) and \(T=1/\beta>0\). The system has finitely many sites \(i\), one orbital per site, and spin \(\sigma\), with \(\bar\sigma\) the opposite spin. The grand canonical Hamiltonian is
\[
K=H-\mu N=\sum_{ij\sigma}h^\sigma_{ij}\,c^\dagger_{i\sigma}c_{j\sigma}+U\sum_i n_{i\uparrow}n_{i\downarrow},
\]
where the Hermitian matrix \(h^\sigma\) contains \(-\mu\) on its diagonal. Averages are \(\langle X\rangle=\mathrm{Tr}(e^{-\beta K}X)/Z\), and \(X(\tau)=e^{\tau K}Xe^{-\tau K}\). The double occupancy is \(d_i=\langle n_{i\uparrow}n_{i\downarrow}\rangle\). For a fixed spin, whose label is dropped where possible,
\[
G_{ij}(\tau)=-\theta(\tau)\langle c_{i\sigma}(\tau)c^\dagger_{j\sigma}\rangle+\theta(-\tau)\langle c^\dagger_{j\sigma}c_{i\sigma}(\tau)\rangle ,
\]
and \(F_{ij}(\tau)\) is the same expression with \(c_{i\sigma}\) replaced by \(A_i=n_{i\bar\sigma}c_{i\sigma}\). Since \(K\) conserves \(N_\uparrow\) and \(N_\downarrow\) separately, there are no spin-mixing components. With \(\omega_n=(2n+1)\pi T\),
\[
G(i\omega_n)=\int_0^\beta d\tau\,e^{i\omega_n\tau}G(\tau),\qquad G(\tau)=T\sum_n e^{-i\omega_n\tau}G(i\omega_n).
\]
The self-energy is the matrix \(\Sigma(i\omega_n)=i\omega_n-h-G^{-1}(i\omega_n)\). It includes the Hartree term. The Fermi function is \(f(x)=1/(e^{\beta x}+1)\).

**Question**

(a) Show that \(\Sigma G=UF\) as matrices at every Matsubara frequency.

(b) Show that \(Ud_i=\lim_{\eta\to0^+}T\sum_n[\Sigma G]_{ii}\,e^{i\omega_n\eta}\) for either spin. State what the sum gives without the factor, with the opposite factor, and with the interaction written as \(U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)\). Relate the result to the Galitskii-Migdal energy.

(c) For the atom, a single site with \(h^\sigma=\varepsilon_\sigma=-\mu\mp b\) (upper sign for spin up, \(b\) a Zeeman energy), find \(G\), \(\Sigma\) and \(\Sigma G\), and verify (b) exactly.

(d) For \(b=0\), express \(\mu\) and \(d\) through the filling \(n=\langle n_\uparrow+n_\downarrow\rangle\), and give the limits.

(e) Evaluate everything for \(U=0.15\) Ha, \(T=0.03\) Ha, \(n=0.8\), and discuss truncation of the sum.

(f) State when \([\Sigma G]_{ii}\) may be replaced by \(\Sigma_{ii}G_{ii}\), and when the relation fails.

**Answer to (a)**

The identity \([a,bc]=\{a,b\}c-b\{a,c\}\) gives \([c_{i\sigma},c^\dagger_{k\sigma'}c_{j\sigma'}]=\delta_{ik}\delta_{\sigma\sigma'}c_{j\sigma}\). In particular \([c_{i\sigma},n_{i\sigma}]=c_{i\sigma}\), and \(c_{i\sigma}\) commutes with every other number operator, so \([c_{i\sigma},n_{i\uparrow}n_{i\downarrow}]=n_{i\bar\sigma}c_{i\sigma}\). Therefore
\[
[c_{i\sigma},K]=\sum_k h_{ik}c_{k\sigma}+UA_i,\qquad \partial_\tau c_{i\sigma}(\tau)=[K,c_{i\sigma}](\tau)=-\sum_k h_{ik}c_{k\sigma}(\tau)-UA_i(\tau).
\]
Inserting this in either branch of \(G\) gives, for \(\tau\neq0\),
\[
-\partial_\tau G(\tau)-hG(\tau)=UF(\tau).\tag{1}
\]
At \(\tau=0\), \(G\) jumps: \(G_{ij}(0^+)-G_{ij}(0^-)=-\langle\{c_{i\sigma},c^\dagger_{j\sigma}\}\rangle=-\delta_{ij}\).

Both functions are antiperiodic. For \(-\beta<\tau<0\), the trace is cyclic, so
\[
F_{ij}(\tau+\beta)=-\tfrac1Z\mathrm{Tr}\big[e^{\tau K}A_ie^{-\tau K}e^{-\beta K}c^\dagger_{j\sigma}\big]=-\tfrac1Z\mathrm{Tr}\big[e^{-\beta K}c^\dagger_{j\sigma}A_i(\tau)\big]=-F_{ij}(\tau),
\]
and the same lines hold for \(G\). Multiply (1) by \(e^{i\omega_n\tau}\) and integrate over \((0,\beta)\). Integration by parts, with \(e^{i\omega_n\beta}=-1\), gives
\[
-\int_0^\beta e^{i\omega_n\tau}\partial_\tau G\,d\tau=G(\beta^-)+G(0^+)+i\omega_nG(i\omega_n).
\]
Antiperiodicity gives \(G(\beta^-)=-G(0^-)\), so the boundary terms equal the jump, \(-1\). Hence
\[
(i\omega_n-h)G(i\omega_n)-1=UF(i\omega_n).\tag{2}
\]

The definition of \(\Sigma\) needs \(G^{-1}\). Let \(K|m\rangle=E_m|m\rangle\), \(w_m=e^{-\beta E_m}/Z\) and \(x_{mn}=E_n-E_m\). For \(\tau>0\), \(G_{ij}=-\sum_{mn}w_me^{-x_{mn}\tau}\langle m|c_{i\sigma}|n\rangle\langle n|c^\dagger_{j\sigma}|m\rangle\). Since \(\int_0^\beta e^{(i\omega-x)\tau}d\tau=-(1+e^{-\beta x})/(i\omega-x)\) and \(w_me^{-\beta x_{mn}}=w_n\),
\[
G_{ij}(z)=\sum_{mn}(w_m+w_n)\frac{\langle m|c_{i\sigma}|n\rangle\langle n|c^\dagger_{j\sigma}|m\rangle}{z-x_{mn}}.\tag{3}
\]
For a vector \(v\neq0\), put \(C=\sum_iv_i^*c_{i\sigma}\). Then \(v^\dagger Gv=\sum_{mn}r_{mn}/(i\omega-x_{mn})\) with \(r_{mn}=(w_m+w_n)|\langle m|C|n\rangle|^2\ge0\) and \(\sum r_{mn}=\langle\{C,C^\dagger\}\rangle=v^\dagger v>0\). The imaginary part, \(-\omega\sum r_{mn}/(\omega^2+x_{mn}^2)\), is nonzero, so \(Gv\neq0\) and \(G\) is invertible. Multiplying the definition of \(\Sigma\) from the right by \(G\) gives \(\Sigma G=(i\omega_n-h)G-1\), and (2) gives
\[
\Sigma(i\omega_n)G(i\omega_n)=UF(i\omega_n).\tag{4}
\]

**Answer to (b)**

\(F\) is smooth on \((-\beta,0)\) and on \((0,\beta)\), so its Fourier series converges to \(F(\tau)\) inside these intervals, and at a jump the symmetric partial sums converge to the mean of the two one-sided values. These values are
\[
F_{ii}(0^-)=\langle c^\dagger_{i\sigma}n_{i\bar\sigma}c_{i\sigma}\rangle=d_i,\qquad F_{ii}(0^+)=-\langle n_{i\bar\sigma}(1-n_{i\sigma})\rangle=d_i-\langle n_{i\bar\sigma}\rangle .
\]
At \(\tau=-\eta\) the factor \(e^{-i\omega_n\tau}\) is \(e^{+i\omega_n\eta}\). With (4),
\[
Ud_i=\lim_{\eta\to0^+}T\sum_n[\Sigma_\sigma G_\sigma]_{ii}(i\omega_n)\,e^{i\omega_n\eta}.\tag{5}
\]
One spin suffices because removing the \(\sigma\) electron and measuring the interaction energy lost already counts the pair once. For a single site, (1) at \(\tau=0^-\) is the time form of the same statement, \(Ud=-G'(0^-)-\varepsilon_\sigma n_\sigma\), where \(G(0^-)=n_\sigma\) is the occupation.

From here \(n_\sigma\) denotes the average. The opposite factor \(e^{-i\omega_n0^+}\) selects \(0^+\) and gives \(U(d-n_{\bar\sigma})\). The symmetric sum without a factor gives the mean, \(U(d-n_{\bar\sigma}/2)\). The factor matters because the jump makes \([\Sigma G]_{ii}\sim Un_{\bar\sigma}/(i\omega_n)\), a series that is not absolutely convergent. The limit \(\eta\to0\) must be taken after the sum.

Because \(Un_\uparrow n_\downarrow=U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)+\tfrac U2(n_\uparrow+n_\downarrow)-\tfrac U4\) as operators, the symmetric form describes the same \(K\), up to a constant, with \(h'=h+U/2\). \(G\) is unchanged and \(\Sigma'=\Sigma-U/2\). Then \(\Sigma'G=\Sigma G-\tfrac U2G\), and as \(T\sum_nG_{ii}e^{i\omega_n0^+}=n_\sigma\), the sum gives \(U(d-n_\sigma/2)\). Any constant moved between \(h\) and \(\Sigma\), such as a different \(\mu\) in the bare propagator, shifts (5) in the same way. Leaving out the Hartree term \(Un_{\bar\sigma}\) removes \(Un_{\bar\sigma}n_\sigma\).

Summing (5) over sites and both spins counts each pair twice, so \(\langle H_{\rm int}\rangle=U\sum_id_i=\tfrac12T\sum_{n\sigma}\mathrm{tr}(\Sigma_\sigma G_\sigma)e^{i\omega_n0^+}\). The one-body energy is \(T\sum_{n\sigma}\mathrm{tr}(hG)e^{i\omega_n0^+}\), since \(G_{ij}(0^-)=\langle c^\dagger_{j\sigma}c_{i\sigma}\rangle\). Their sum, \(\langle K\rangle=T\sum_{n\sigma}\mathrm{tr}[(h+\tfrac12\Sigma)G]e^{i\omega_n0^+}\), is the Galitskii-Migdal formula. The factor \(\tfrac12\) belongs with the spin sum and must not be carried into (5).

**Answer to (c)**

The states \(|0\rangle,|{\uparrow}\rangle,|{\downarrow}\rangle,|{\uparrow\downarrow}\rangle\) have energies \(0,\varepsilon_\uparrow,\varepsilon_\downarrow,\varepsilon_\uparrow+\varepsilon_\downarrow+U\) and weights \(p_0,p_\uparrow,p_\downarrow,p_2\), with
\[
Z=1+e^{-\beta\varepsilon_\uparrow}+e^{-\beta\varepsilon_\downarrow}+e^{-\beta(\varepsilon_\uparrow+\varepsilon_\downarrow+U)},\qquad d=p_2 .
\]
In (3), \(c_\sigma\) has two nonzero elements, each of modulus one. It takes \(|\sigma\rangle\) to \(|0\rangle\), with pole \(\varepsilon_\sigma\) and weight \(p_0+p_\sigma=1-n_{\bar\sigma}\). It takes \(|{\uparrow\downarrow}\rangle\) to \(|\bar\sigma\rangle\), with pole \(\varepsilon_\sigma+U\) and weight \(p_{\bar\sigma}+p_2=n_{\bar\sigma}\). Write \(a=z-\varepsilon_\sigma\) and \(m=n_{\bar\sigma}\):
\[
G_\sigma=\frac{1-m}{a}+\frac{m}{a-U}=\frac{(1-m)(a-U)+ma}{a(a-U)}=\frac{a-U(1-m)}{a(a-U)}.
\]
Then
\[
\Sigma_\sigma=a-\frac{a(a-U)}{a-U(1-m)}=\frac{a\,[a-U(1-m)-a+U]}{a-U(1-m)}=\frac{Um\,a}{a-U(1-m)}.
\]
Writing \(a=[a-U(1-m)]+U(1-m)\) in the numerator separates the Hartree term:
\[
\Sigma_\sigma(z)=Un_{\bar\sigma}+\frac{U^2n_{\bar\sigma}(1-n_{\bar\sigma})}{z-\varepsilon_\sigma-U(1-n_{\bar\sigma})}.
\]
In the product, the pole of \(\Sigma\) cancels the zero of \(G\), and the zero of \(\Sigma\) at \(a=0\) cancels the pole of \(G\) at \(z=\varepsilon_\sigma\):
\[
\Sigma_\sigma G_\sigma=\frac{Un_{\bar\sigma}}{z-\varepsilon_\sigma-U}.\tag{6}
\]
Only the pole at \(\varepsilon_\sigma+U\) survives, because \(A=n_{\bar\sigma}c_\sigma\) removes an electron only from the doubly occupied state.

For the frequency sum, define \(\phi(\tau)=f(x)e^{-x\tau}\) on \((-\beta,0)\) and continue it antiperiodically. On \((0,\beta)\), \(\phi(\tau)=-f(x)e^{\beta x}e^{-x\tau}=-(1-f(x))e^{-x\tau}\). By the integral used for (3), its Fourier coefficient is \((1-f)(1+e^{-\beta x})/(i\omega_n-x)\), and \(1-f=1/(1+e^{-\beta x})\) reduces this to \(1/(i\omega_n-x)\). Therefore
\[
T\sum_n\frac{e^{i\omega_n\eta}}{i\omega_n-x}=f(x)e^{x\eta},\qquad T\sum_n\frac{e^{-i\omega_n\eta}}{i\omega_n-x}=-(1-f(x))e^{-x\eta},\qquad 0<\eta<\beta.\tag{7}
\]
The right side of (5) is thus \(Un_{\bar\sigma}f(\varepsilon_\sigma+U)\). Put \(q=e^{-\beta(\varepsilon_\sigma+U)}\). Then \(f(\varepsilon_\sigma+U)=q/(1+q)\), and \(n_{\bar\sigma}=p_{\bar\sigma}+p_2=e^{-\beta\varepsilon_{\bar\sigma}}(1+q)/Z\). Multiplying,
\[
n_{\bar\sigma}f(\varepsilon_\sigma+U)=\frac{e^{-\beta\varepsilon_{\bar\sigma}}q}{Z}=\frac{e^{-\beta(\varepsilon_\uparrow+\varepsilon_\downarrow+U)}}{Z}=d,
\]
for any \(\mu\), \(b\), \(T\) and either sign of \(U\). The factor \(f(\varepsilon_\sigma+U)\) is the conditional probability that \(\sigma\) is occupied when \(\bar\sigma\) is. Differentiating \(\Omega=-T\ln Z\) at fixed \(\mu\) also gives \(\partial\Omega/\partial U=-T(-\beta)e^{-\beta(\varepsilon_\uparrow+\varepsilon_\downarrow+U)}/Z=d\).

**Answer to (d)**

Let \(x=e^{\beta\mu}\) and \(y=e^{-\beta U}\), so \(Z=1+2x+yx^2\), \(p_0=1/Z\), \(p_\uparrow=p_\downarrow=x/Z\), \(p_2=yx^2/Z\). The filling obeys \(nZ=2x+2yx^2\), which rearranges to \(y(2-n)x^2+2(1-n)x-n=0\). For \(0<n<2\) the product of the roots is negative, so exactly one is positive:
\[
x=\frac{n-1+R}{y(2-n)}=\frac{n}{1-n+R},\qquad R=\sqrt{(1-n)^2+n(2-n)y}.
\]
The forms agree because \((R+n-1)(R+1-n)=R^2-(1-n)^2=n(2-n)y\). The weights satisfy \(p_0p_2=yp_\uparrow^2\). With \(p_2=d\), \(p_\uparrow=n/2-d\) and \(p_0=1-2p_\uparrow-p_2=1-n+d\),
\[
d\,(1-n+d)=y\,(n/2-d)^2.\tag{8}
\]
Expanding, \((1-y)d^2+(1-n+yn)d-yn^2/4=0\), whose discriminant is \((1-n+yn)^2+(1-y)yn^2=(1-n)^2+n(2-n)y=R^2\). For \(y\neq1\) the root with \(-R\) is excluded: for \(y<1\) the product of the roots is negative and this root is the negative one, and for \(y>1\) it exceeds \(n/2\) by \((1+R)/[2(y-1)]\), which would make \(p_\uparrow\) negative. Hence
\[
\mu=T\ln\frac{n}{1-n+R},\qquad d=\frac{R-1+n-yn}{2(1-y)}.
\]
At \(U=0\), \(y=1\), the terms \(d^2\) and \(-nd\) cancel and \(d=n^2/4\), the product of independent occupations. For \(\beta U\to\infty\), \(y\to0\) and either \(d\) or \(p_0\) vanishes; both being non-negative, \(d=\max(0,n-1)\). Under \(n\to2-n\), \(d\to d+1-n\), the two factors on the left of (8) exchange and \(n/2-d\) is unchanged, which is particle-hole symmetry. At \(n=1\), \(R=\sqrt y\), \(x=y^{-1/2}\), \(\mu=U/2\) and \(d=\tfrac12f(U/2)\).

**Answer to (e)**

The inputs are chosen. \(U=0.15\) Ha \(=4.082\) eV, and \(T=0.03\) Ha \(=9473\) K is high so that all four states are populated. Then \(\beta U=5\), \(y=0.00673795\), and
\[
x=\frac{0.8}{0.2+\sqrt{0.2^2+0.8\times1.2\times0.00673795}}=1.925088,\qquad \mu=0.03\ln1.925088=0.0196492\ \text{Ha}.
\]
Next, \(Z=1+2\times1.925088+0.00673795\times1.925088^2=4.875147\), \(p_0=0.205122\), \(p_\uparrow=0.394878\) and \(d=p_2=0.00512202\). The spin occupation is \(0.394878+0.005122=0.400000\). The uncorrelated value \(n^2/4=0.16\) is far larger.

With \(\varepsilon=-0.0196492\) Ha, the upper pole is at \(\varepsilon+U=0.1303508\) Ha. The self-energy has Hartree term \(0.06\) Ha, residue \(0.0054\) Ha², and pole \(0.0703508\) Ha. At \(\omega_0=\pi T=0.094248\) Ha, \(G=-0.74320-7.55804i\) Ha⁻¹ and \(\Sigma=0.032535-0.036795i\) Ha. Their product \(-0.302275-0.218554i\) equals \(0.06/(0.094248i-0.1303508)\), as (6) requires. Finally \(f(\varepsilon+U)=1/(e^{33.3333\times0.1303508}+1)=0.01280505\), so
\[
Un_{\bar\sigma}f=0.06\times0.01280505=0.000768303\ \text{Ha}=0.15\times0.00512202\ \text{Ha}.
\]
The time form gives \(-0.00709136+0.00785966=0.0007683\) Ha.

At \(\eta=0.05\beta\) and \(0.01\beta\), the sum with \(e^{+i\omega\eta}\) is \(0.000955\) and \(0.000802\) Ha, approaching \(Ud\) from above through the factor \(e^{(\varepsilon+U)\eta}\) in (7). With \(e^{-i\omega\eta}\) it is \(-0.047665\) and \(-0.056713\) Ha, approaching \(U(d-n_{\bar\sigma})=-0.05923170\) Ha. The symmetric sum without a factor tends to \(-0.02923170\) Ha. The symmetric form of the interaction gives the same number, but only because \(n_\sigma=n_{\bar\sigma}\) here.

For truncation, expand (3) at large \(z\): \(G=1/z+M_1/z^2+M_2/z^3+\dots\), where \(M_k\) is the sum of residues times \(x_{mn}^k\). Then \(\Sigma G=(z-h)G-1=c_1/z+c_2/z^2+\dots\) with \(c_1=M_1-h\) and \(c_2=M_2-hM_1\). For the atom, expanding (6) gives \(c_1=0.06\) Ha and \(c_2=0.06\times0.1303508=0.00782105\) Ha². Equation (7) at \(x=0\) gives \(T\sum e^{i\omega_n0^+}/(i\omega_n)=\tfrac12\), and its \(x\)-derivative gives \(T\sum(i\omega_n)^{-2}=f'(0)=-\beta/4\). A sum over the \(2N\) lowest frequencies cancels the odd terms pairwise, so \(c_1/2\) must be added by hand. It also omits \(-2Tc_2\sum_{n\ge N}\omega_n^{-2}\). With \(\omega_n=2\pi T(n+\tfrac12)\) and \(\sum_{n\ge N}(n+\tfrac12)^{-2}\approx\int_N^\infty du/u^2=1/N\), the corrected partial sum exceeds \(Ud\) by \(c_2/(2\pi^2TN)\).

| \(N\) | partial sum \(+\,c_1/2\) (Ha) | estimated excess (Ha) |
|---|---|---|
| 10 | 0.00208585 | \(1.321\times10^{-3}\) |
| 100 | 0.00090037 | \(1.321\times10^{-4}\) |
| 1000 | 0.00078151 | \(1.321\times10^{-5}\) |

At \(N=10\) the error exceeds \(Ud\) itself, because \(Ud\) is the small remainder of \(c_1/2=0.03\) Ha plus the symmetric sum \(-0.02923170\) Ha, which nearly cancel. Subtracting both tails and adding their exact sums leaves, once the frequencies \(\pm\omega_n\) are paired, terms of order \(\omega_n^{-4}\) and gives \(0.000768303\) Ha. At other fillings this sum, divided by \(U\), agrees with the trace in all eight printed decimals:

| \(n\) | \(\mu\) (Ha) | \(d\) |
|---|---|---|
| 0.2 | −0.062412 | 0.00008407 |
| 0.5 | −0.020945 | 0.00083523 |
| 1.0 | 0.075000 | 0.03792909 |
| 1.3 | 0.145874 | 0.30268524 |
| 1.8 | 0.212412 | 0.80008407 |

The rows \(n=0.2\) and \(1.8\) differ in \(d\) by \(1-n=0.8\), as particle-hole symmetry demands. At 300 K (\(T=0.00095004\) Ha) and \(n=1.3\), \(\mu=0.1498536\) Ha and \(d=0.30000000=n-1\). In a field, with \(\mu=0.06\) Ha and \(b=0.02\) Ha (printed as h), \(n_\uparrow=0.754843\) and \(n_\downarrow=0.212829\). Spin up gives \(0.212829\times0.08839968=0.018814\) and spin down gives \(0.754843\times0.02492443=0.018814\), although the factors differ.

**Answer to (f)**

Since \([\Sigma G]_{ii}=\Sigma_{ii}G_{ii}+\sum_{j\ne i}\Sigma_{ij}G_{ji}\), the scalar form \(Ud=T\sum\Sigma Ge^{i\omega0^+}\) with local functions holds when \(\Sigma\) is site-diagonal, as in the atom and in dynamical mean-field theory. A local interaction does not make \(\Sigma\) local. Take a dimer with chosen \(h_{12}=h_{21}=-t\), \(t=0.05\), \(h_{11}=-0.09\), \(h_{22}=-0.05\), \(U=0.15\) and \(T=0.03\) Ha. Here \(\Sigma_{12}(i\omega_0)=-0.008106+0.000614i\) Ha and \(G_{21}(i\omega_0)=2.97880-0.10827i\) Ha⁻¹. The matrix product reproduces \(d_1=0.1342281\) and \(d_2=0.0618667\), and the local product gives \(0.1447740\) and \(0.0724127\). The excess is the same on both sites: for real \(h\) the eigenvectors can be taken real, \(G\) and \(\Sigma\) are symmetric, and \(\Sigma_{12}G_{21}=\Sigma_{21}G_{12}\). The Galitskii-Migdal interaction energy is \(0.15\times(0.1342281+0.0618667)=0.02941422\) Ha.

Other terms in \(K\) can change the commutator in (a), and the relation must then be adapted. With intersite or multi-orbital interactions, the sum equals \(\langle c^\dagger_{i\sigma}[c_{i\sigma},H_{\rm int}]\rangle\), which collects all interaction terms that contain the creation operator \(c^\dagger_{i\sigma}\), and \(d_i\) cannot be isolated from it. With one-body spin-flip or pairing terms, the sum still gives \(Ud_i\), but the matrix product must run over spin or Nambu indices too. For the Nambu spinor \((c_{i\uparrow},c^\dagger_{i\downarrow})\) this refers to the particle diagonal element. Because \([c^\dagger_{i\downarrow},n_{i\uparrow}n_{i\downarrow}]=-n_{i\uparrow}c^\dagger_{i\downarrow}\), the hole element gives \(U(d_i-\langle n_{i\uparrow}\rangle)\) with \(e^{+i\omega_n0^+}\), and gives \(Ud_i\) only with \(e^{-i\omega_n0^+}\). With an approximate \(\Sigma\), (5) only defines an estimate, which need not equal \(\partial\Omega/\partial U\) or lie in the allowed range. A self-consistent Hartree self-energy, for example, gives \(G=1/(z-\varepsilon_\sigma-Un_{\bar\sigma})\) and the sum \(Un_{\bar\sigma}f(\varepsilon_\sigma+Un_{\bar\sigma})=Un_{\bar\sigma}n_\sigma\), with no correlation. At \(U=0\) both sides of (5) vanish and it fixes nothing about \(d\).

The numerical check below builds the Fock-space matrices, diagonalizes \(K\), forms \(G\) and \(F\) from (3), and obtains \(\Sigma\) by matrix inversion. It tests the commutator, equation (4), the atomic closed forms (also symbolically) and the filling formulas against root finding. It compares explicit Matsubara sums with the trace \(U\langle n_\uparrow n_\downarrow\rangle\) and, at finite \(\eta\) with no tail correction, with matrix exponentials, and it checks the trace against finite differences of \(\Omega\) and \(G(\tau)\). It also tests the truncation estimate, the symmetric interaction, both spins in a field, and the dimer.

## Computed results

```
input U = 0.15 Ha = 4.082 eV; T = 0.03 Ha = 9473 K; n = 0.8
beta = 33.3333 1/Ha; beta U = 5.0000; y = 0.00673795; x = 1.925088
mu = 0.0196492 Ha; eps = -0.0196492 Ha; eps+U = 0.1303508 Ha
Z = 4.875147; p0 = 0.205122; p_up = p_dn = 0.394878; p2 = 0.00512202
n per spin = 0.400000; d (trace) = 0.00512202; n^2/4 = 0.1600
w0 = 0.094248 Ha; G(iw0) = -0.74320-7.55804j 1/Ha
Sigma(iw0) = 0.032535-0.036795j Ha; Sigma G(iw0) = -0.302275-0.218554j
Hartree U n' = 0.060000 Ha; U^2 n'(1-n') = 0.005400 Ha^2
pole of Sigma = 0.0703508 Ha; f(eps+U) = 0.01280505
U d: trace 0.000768303, sum 0.000768303, U n' f 0.000768303 Ha
dOmega/dU = 0.00512202; G'(0-) = 0.00709136 Ha; eps n_s = -0.00785966 Ha
c1 = 0.060000 Ha; c2 = 0.00782105 Ha^2; U(d - n'/2) = -0.02923170 Ha
N = 10: sym sum -0.02791415, +c1/2 0.00208585, est. excess 1.321e-03 Ha
N = 100: sym sum -0.02909963, +c1/2 0.00090037, est. excess 1.321e-04 Ha
N = 1000: sym sum -0.02921849, +c1/2 0.00078151, est. excess 1.321e-05 Ha
eta = 0.05 beta: e^(+) sum 0.000955 (trace 0.000955), e^(-) sum -0.047665 Ha
eta = 0.01 beta: e^(+) sum 0.000802 (trace 0.000802), e^(-) sum -0.056713 Ha
limit of e^(-) sum: U(d - n') = -0.05923170 Ha
symmetric-form interaction: sum = -0.02923170 Ha = U(d - n_s/2)
filling table at U = 0.15 Ha, T = 0.03 Ha: n, mu (Ha), d trace, sum/U
  0.2  -0.062412  0.00008407  0.00008407
  0.5  -0.020945  0.00083523  0.00083523
  0.8  +0.019649  0.00512202  0.00512202
  1.0  +0.075000  0.03792909  0.03792909
  1.3  +0.145874  0.30268524  0.30268524
  1.8  +0.212412  0.80008407  0.80008407
field case: mu = 0.06 Ha, h = 0.02 Ha; n_up = 0.754843, n_dn = 0.212829
  spin up: f(eps+U) = 0.08839968; sum/U = 0.01881403
  spin dn: f(eps+U) = 0.02492443; sum/U = 0.01881403
  d (trace) = 0.01881403
300 K: T = 0.00095004 Ha, n = 1.3, mu = 0.1498536 Ha, sum/U = 0.30000000
dimer: t = 0.05, h11 = -0.09, h22 = -0.05, U = 0.15, T = 0.03 Ha
  Sigma12(iw0) = -0.008106+0.000614j Ha; G21(iw0) = 2.97880-0.10827j 1/Ha
  site 1: n_s 0.530801, d 0.1342281, matrix 0.1342281, local 0.1447740
  site 2: n_s 0.452843, d 0.0618667, matrix 0.0618667, local 0.0724127
  Galitskii-Migdal interaction energy = 0.02941422 Ha
```
